Dear Lena,

A phonon relaxation-time model needs two temperatures once its lifetimes differ: one fixes the energy content, the other keeps the collision term from creating or destroying energy. The problem below computes both for a two-group model of silicon.

## Problem

A spatially uniform silicon crystal, with two atoms per primitive cell, is described by two groups of three phonon branches each. Every mode of a group has the same frequency and the same lifetime. All energies and heat capacities are per primitive cell, and deviations are counted from equilibrium at $T_\text{ref}=$ 300 K.

| Quantity | Acoustic (a) | Optical (o) |
|---|---|---|
| Mode energy or wavenumber | 30 meV (assumed) | 517 cm⁻¹ (TO value at 300 K, compiled by the Ioffe Institute) |
| Lifetime $\tau$ | 40 ps (assumed) | 2 ps (assumed) |
| Excess energy $\delta e$ (your reading) | 0.4 meV | 1.6 meV |

Phonons collide with one another and exchange no energy with anything else. Work to first order in the temperature deviations, with fixed lifetimes.

1. Find the pseudo-temperature $T_0$ that makes the collision term conserve energy.
2. Find the energy temperature $T_E$, at which an equilibrium crystal holds the same energy.
3. At what rate would the model lose energy if $T_E$ replaced $T_0$ in the collision term?

## Solution

**The formula.** For a mode $\lambda$ with occupation $n_\lambda$, the model's collision term is

$$\left(\frac{\partial n_\lambda}{\partial t}\right)_\text{coll}=-\frac{n_\lambda-n^0_\lambda(T_0)}{\tau_\lambda},\qquad n^0_\lambda(T)=\frac{1}{e^{\hbar\omega_\lambda/k_BT}-1}.$$

Multiply by $\hbar\omega_\lambda$ and sum over modes. Since collisions conserve the total phonon energy,

$$\sum_\lambda \hbar\omega_\lambda\,\frac{n_\lambda-n^0_\lambda(T_0)}{\tau_\lambda}=0 .$$

For a crystal of $N$ cells, define $\delta e_\lambda=\hbar\omega_\lambda[n_\lambda-n^0_\lambda(T_\text{ref})]/N$ and $C_\lambda=(\hbar\omega_\lambda/N)\,\partial n^0_\lambda/\partial T$ at $T_\text{ref}$. Expanding $n^0_\lambda(T_0)$ to first order turns the condition into $\sum_\lambda[\delta e_\lambda-C_\lambda(T_0-T_\text{ref})]/\tau_\lambda=0$, so

$$T_0-T_\text{ref}=\frac{\sum_\lambda \delta e_\lambda/\tau_\lambda}{\sum_\lambda C_\lambda/\tau_\lambda},\qquad T_E-T_\text{ref}=\frac{\sum_\lambda\delta e_\lambda}{\sum_\lambda C_\lambda}.$$

The second formula equates the total excess energy with that of an equilibrium crystal at $T_E$. With a common lifetime in each group, both sums reduce to sums over a and o.

**Heat capacities.** Differentiating the Bose function gives, for three branches,

$$C=3k_B\,\frac{x^2e^x}{(e^x-1)^2},\qquad x=\frac{\hbar\omega}{k_BT_\text{ref}}.$$

The optical wavenumber corresponds to $\hbar\omega_o=$ 64.1 meV. Hence $x_a=$ 1.16 and $x_o=$ 2.48, which give $C_a=$ 0.231 meV/K and $C_o=$ 0.159 meV/K.

**1. Pseudo-temperature.**

$$T_0-T_\text{ref}=\frac{\dfrac{0.4\ \text{meV}}{40\ \text{ps}}+\dfrac{1.6\ \text{meV}}{2\ \text{ps}}}{\dfrac{0.231\ \text{meV/K}}{40\ \text{ps}}+\dfrac{0.159\ \text{meV/K}}{2\ \text{ps}}}=9.52\ \text{K},$$

so $T_0=$ 309.5 K. Solving the energy balance with the full Bose functions instead gives a deviation of 9.39 K.

**2. Energy temperature.**

$$T_E-T_\text{ref}=\frac{(0.4+1.6)\ \text{meV}}{(0.231+0.159)\ \text{meV/K}}=5.13\ \text{K},$$

so $T_E=$ 305.1 K.

The gap comes from the weights. Taken separately, the groups have deviations $\theta_a=\delta e_a/C_a=$ 1.73 K and $\theta_o=\delta e_o/C_o=$ 10.1 K. The energy temperature averages these with weights $C$, of which the optical group holds 40.7 percent. The pseudo-temperature uses weights $C/\tau$, of which it holds 93.2 percent.

**3. Energy balance.** With $T_0$, the optical group loses $[\delta e_o-C_o(T_0-T_\text{ref})]/\tau_o=$ 45.1 meV/ns, and the acoustic group gains $[C_a(T_0-T_\text{ref})-\delta e_a]/\tau_a=$ 45.1 meV/ns. The total is conserved.

With $T_E$ in its place, the two collision terms no longer cancel. The crystal would lose energy at the rate

$$\left(\frac{C_a}{\tau_a}+\frac{C_o}{\tau_o}\right)(T_0-T_E)=374\ \text{meV/ns}$$

per cell, which is more than the physical transfer between the groups in this model.

**When the temperatures agree.** Subtracting the two formulas for the groups gives

$$T_0-T_E=\frac{C_aC_o\,(1/\tau_o-1/\tau_a)\,(\theta_o-\theta_a)}{(C_a+C_o)(C_a/\tau_a+C_o/\tau_o)} .$$

The difference vanishes if the lifetimes are equal or if both groups share one temperature. A deviation odd in the wavevector $\mathbf q$ changes neither temperature: $\omega$ and $\tau$ are taken even in $\mathbf q$, so its contributions cancel in both numerators.

For your data, then, convert the total energy into $T_E$, but put $T_0$ into the collision term. In a stationary state of the isolated crystal each group has $\delta e=C(T_0-T_\text{ref})$; summing over the groups then gives $T_0=T_E$.

Yours,
Tomas